# Stable Adaptive Integration of Thermal-Field Emission Through a Triangular Barrier

## Which emission law should a leakage calculation use?

A gate-leakage calculation needs an emission current at every field and temperature. One must decide whether a closed formula will do or whether the energy integral has to be evaluated. Take a barrier of 1.2 eV, a tunnelling mass of 0.2 electron masses, a transverse mass of one electron mass and a field of $2\times10^8$ V/m at 300 K. The zero-temperature Fowler-Nordheim formula gives 489 A/m², the Richardson law gives $7.5\times10^{-10}$ A/m², and the integral gives 1066 A/m². The first formula is low by a factor of 2.2, while the second misses the current by twelve orders of magnitude.

Both formulas are limits of one integral. A method that evaluates this integral across the whole range must handle exponentials outside the range of double precision and a peak whose position and width change greatly. It must also reproduce both limits.

## The current integral

Let $\varepsilon$ be the energy of motion normal to the interface, measured from the electrode Fermi level. The barrier top is at $\varepsilon=\phi$, the electrode band bottom at $\varepsilon=-W$, and $e>0$ is the elementary charge. All equations are in SI units, and $J$ is the magnitude of the one-way emission current density.

The electrode band is parabolic with transverse mass $m$. The insulator has the same transverse mass and a normal tunnelling mass $m_{\rm ox}$. The transverse energy $E_t=\hbar^2k_t^2/2m$ is then the same on both sides and cancels from the barrier problem, so the transmission $D$ depends on $\varepsilon$ alone. With unequal transverse masses it would also depend on $E_t$. This assumption affects the absolute current: if the insulator mass were 0.2 electron masses in every direction, the current in the example would be five times smaller, about 213 A/m².

Counting two spin states, and using $v_z\,dk_z=d\varepsilon/\hbar$,

$$J=e\int\frac{2\,d^2k_t}{(2\pi)^2}\int\frac{d\varepsilon}{2\pi\hbar}\,\frac{D(\varepsilon)}{1+e^{(\varepsilon+E_t)/kT}} .$$

Here $d^2k_t=2\pi k_t\,dk_t=2\pi m\,dE_t/\hbar^2$, so the constants combine to $em/(2\pi^2\hbar^3)$. The integrand in $E_t$ has the antiderivative $-kT\ln[1+e^{-(\varepsilon+E_t)/kT}]$, which vanishes at infinity. Therefore

$$J=C\int_{-W}^{\infty}D(\varepsilon)N(\varepsilon)\,d\varepsilon,\qquad C=\frac{em}{2\pi^2\hbar^3},$$

$$N(\varepsilon)=kT\,s(x),\qquad s(x)=\ln(1+e^{-x}),\qquad x=\frac{\varepsilon}{kT}.$$

For a uniform field $F$ the barrier is $\phi-eFz$. Below its top the decay constant is $\kappa=\sqrt{2m_{\rm ox}(\phi-\varepsilon-eFz)}/\hbar$, and the electron leaves the barrier at $z_t=(\phi-\varepsilon)/(eF)$. Since $\int_0^{z_t}\sqrt{\phi-\varepsilon-eFz}\,dz=\frac{2}{3}(\phi-\varepsilon)^{3/2}/(eF)$, the tunnelling exponent is

$$G=2\int_0^{z_t}\kappa\,dz=B(\phi-\varepsilon)^{3/2},\qquad B=\frac{4\sqrt{2m_{\rm ox}}}{3\hbar eF}.$$

The model takes $D=e^{-G}$ below the top and $D=1$ above it. It leaves out the image force, the transmission prefactor, reflection above the barrier, traps, scattering and the return current. These omissions can be large. At the example's field, an image force with relative permittivity 4 lowers the barrier top by 0.27 eV and raises the current by a factor of about 4.7. The currents given here therefore compare methods within one model and do not predict the leakage of a device. The numerical errors discussed below are errors relative to this model.

The exit point must lie inside the layer. In the example it is 6 nm from the electrode at the Fermi level, and farther for lower energies. At 300 K and the same field, a 7 nm layer carries the triangular-barrier current to within 0.3%, a 6 nm layer carries 29% more, and a 3 nm layer carries several thousand times more.

## A supply function that survives its exponentials

Typing $\ln(1+e^{-x})$ directly into double precision fails on both sides. At $x=40$ the small term is lost against 1 and the result is zero. At $x=-800$ the exponential overflows. Factoring out the larger exponential gives

$$s(x)=\max(-x,0)+\ln(1+e^{-|x|}),$$

where the last logarithm is evaluated by a routine accurate for small arguments.

The integration needs $\ln s$. For large positive $x$, put $t=e^{-x}$. Then $s=t(1-t/2+t^2/3-\cdots)$, and

$$\ln s=-x-\frac t2+\frac{5t^2}{24}+\cdots .$$

The $t^2$ coefficient is $1/3-1/8$, the second part coming from the square in $\ln(1+y)=y-y^2/2+\cdots$. Beyond $x=20$ the first two terms suffice: the omitted one is below $10^{-18}$.

## Why there is one maximum

Define the log-integrand $L(\varepsilon)=\ln D+\ln s$. Its shape controls the whole method. With $f=1/(1+e^x)$ we have $s'=-f$ and $s''=f(1-f)$, where primes denote derivatives with respect to $x$. Hence

$$(\ln s)''=\frac{ss''-s'^2}{s^2}=\frac{f}{s^2}\,[(1-f)s-f].$$

Setting $y=e^{-x}$ gives $f=y/(1+y)$, and the bracket becomes $[\ln(1+y)-y]/(1+y)$. This is negative for $y>0$, so $\ln s$ is strictly concave.

Below the barrier top, $-G$ has second derivative $-\frac34B(\phi-\varepsilon)^{-1/2}<0$. Its slope falls to zero at the top, where it joins the constant $\ln D=0$ without a jump in slope. Thus $L$ is concave over the whole range, and

$$L'(\varepsilon)=\frac32B\sqrt{\phi-\varepsilon}-\frac{f}{kT\,s}\qquad(\varepsilon<\phi)$$

decreases steadily. It is negative at $\varepsilon=\phi$. If it is positive at $-W$, bisection encloses the single maximum $\varepsilon_*$. If it is not, the maximum is at the band bottom, and the same bisection converges there.

## The algorithm and its error control

1. Find $\varepsilon_*$ by bisection on $L'$ and set $L_*=L(\varepsilon_*)$.
2. On each side find the energy where $L=L_*-\Delta$, or stop at the band bottom. Use $\Delta=45$.
3. Divide the interval at $\varepsilon_*$, at the Fermi level and at the barrier top.
4. Integrate $e^{L-L_*}$ on each panel with ten Gauss-Legendre points. Compare the result with the sum over its two halves, and split the panel until they agree.
5. With $I$ the resulting integral, return $\ln J=\ln(CkT)+L_*+\ln I$.

The scaled integrand never exceeds 1. A current too small for a double therefore remains available as a logarithm.

**Truncation.** Let one cut lie a distance $\ell$ from the maximum. Between them a concave function lies above its chord, so the retained part on that side satisfies

$$I_{\rm in}\ge\int_0^\ell e^{-\Delta r/\ell}\,dr=\frac{\ell}{\Delta}(1-e^{-\Delta}).$$

Beyond the cut the function lies below the extension of the same chord, which gives

$$I_{\rm out}\le\int_\ell^\infty e^{-\Delta r/\ell}\,dr=\frac{\ell}{\Delta}e^{-\Delta},\qquad \frac{I_{\rm out}}{I_{\rm in}}\le\frac{1}{e^\Delta-1}.$$

The bound holds on each side and hence for the sum. A pure exponential reaches it. With the deliberately coarse choice $\Delta=3$, the largest ratio of omitted to retained current in four test cases was 0.0522, against a bound of 0.0524. For $\Delta=45$ the bound is $2.9\times10^{-20}$.

**Quadrature.** Adding the two lower bounds shows that a retained interval of length $\Lambda$ has $I\ge\Lambda(1-e^{-\Delta})/\Delta$. If the band bottom ends one side early, the drop there is smaller and the bound still holds, because $(1-e^{-\delta})/\delta$ decreases with $\delta$. A panel of length $h$ is accepted when its two estimates differ by at most $\eta h/\Delta$. The accepted differences then add up to at most $\eta\Lambda/\Delta\le\eta I/(1-e^{-\Delta})$. With $\eta=10^{-9}$ this is a relative tolerance, even though the size of $I$ was not known in advance.

The difference of two quadratures is an error estimate, not a proven error bound. For this reason the method was tested against high-precision quadrature of the original integral in five cases, from 10 to 1000 K and from $10^4$ to $10^9$ V/m. The largest difference in $\ln J$ was $2.3\times10^{-13}$. At 300 K the quadrature used 400 integrand evaluations in the example and 690 at $10^4$ V/m, not counting the bisection searches.

**Sensitivity to the inputs.** Physical input errors are far more important than these numerical ones. Since $B\propto1/F$, we have $\partial\ln D/\partial\ln F=G$, and therefore

$$\frac{\partial\ln J}{\partial\ln F}=\langle G\rangle,$$

where the average is weighted by the current integrand and $G=0$ above the top. For the barrier height, use $y=\varepsilon-\phi$ as integration variable. Then $D$ depends on $y$ alone and $N$ is taken at $\phi+y$. Because $dN/d\varepsilon=-f$, and the band-bottom contribution is negligible here,

$$\frac{\partial\ln J}{\partial\phi}=-\left\langle\frac{f}{kT\,s}\right\rangle .$$

The inequality $y/(1+y)\le\ln(1+y)$, now with $y=e^{-x}$, gives $f\le s$. The magnitude is therefore at most $1/kT$. At 300 K, where $kT=0.0259$ eV, a barrier error of 0.01 eV changes $\ln J$ by at most about 0.39.

## The zero-temperature limit

As $T\to0$, $N$ becomes $-\varepsilon$ below the Fermi level and zero above it. Put $v=\phi-\varepsilon$ and let the band bottom be deep enough to be irrelevant:

$$J_0=C\int_\phi^\infty(v-\phi)e^{-Bv^{3/2}}\,dv.$$

The substitution $r=Bv^{3/2}$ gives $v=(r/B)^{2/3}$ and $dv=\frac23B^{-2/3}r^{-1/3}dr$. Writing $b=B\phi^{3/2}$ for the exponent at the Fermi level,

$$J_0=\frac{2C}{3}\left[B^{-4/3}\Gamma\!\left(\tfrac43,b\right)-\phi B^{-2/3}\Gamma\!\left(\tfrac23,b\right)\right],$$

where $\Gamma(a,b)=\int_b^\infty r^{a-1}e^{-r}dr$.

To obtain the elementary formula, set $w=-\varepsilon$ and expand the exponent for $w\ll\phi$:

$$B(\phi+w)^{3/2}=b+\frac wd+\frac{w^2}{4\phi d}+\cdots,$$

$$\frac1d=\frac32B\sqrt\phi,\qquad d=\frac{\hbar eF}{2\sqrt{2m_{\rm ox}\phi}} .$$

Here $d$ is the energy over which the transmission changes by a factor $e$ near the Fermi level. Keeping the linear term and using $\int_0^\infty we^{-w/d}dw=d^2$,

$$J_{\rm FN}=Cd^2e^{-b}=\frac{m}{m_{\rm ox}}\frac{e^3F^2}{16\pi^2\hbar\phi}\,e^{-b}.$$

The quadratic term multiplies this by $1-6d^4/(4\phi d\cdot d^2)=1-3d/(2\phi)$, because $\int_0^\infty w^3e^{-w/d}dw=6d^4$. Since $b=2\phi/(3d)$,

$$\frac{J_0}{J_{\rm FN}}=1-\frac1b+O(b^{-2}).$$

In the example $d=0.0398$ eV and $b=2(1.2)/[3(0.03984)]=20.08$. With the Richardson constant $A=Ck^2=1.202\times10^6$ A/(m² K²) and $d/k=462.4$ K,

$$J_{\rm FN}=(1.202\times10^6)(462.4)^2e^{-20.08}\approx489\ \text{A/m}^2 .$$

The integral gives $J_0=467$ A/m². Their ratio is 0.955, while $1-1/b=0.950$. Thus the elementary formula is not the full zero-temperature limit of this model: at this field it is about 5% high. The adaptive result at 1 K differs from $J_0$ by a relative $8\times10^{-6}$.

The same expansion gives the field sensitivity. For the weight $we^{-w/d}$ the mean of $w$ is $2d$, so $\langle G\rangle\approx b+2\approx22$. A 1% field error changes the logarithm of the cold current by about 0.22, so the current itself rises by roughly a quarter or falls by roughly a fifth.

## Warming the electrode

Let $f_0(\eta)=1/(1+e^{\eta/kT})$. Since $N(\varepsilon)=\int_\varepsilon^\infty f_0(\eta)\,d\eta$, integration by parts gives

$$N(\varepsilon)=\int_\varepsilon^\infty(\eta-\varepsilon)[-f_0'(\eta)]\,d\eta .$$

The warm current is therefore a thermal average of zero-temperature currents with Fermi level shifted to $\eta$:

$$J(T)=\int[-f_0'(\eta)]J_0(\eta)\,d\eta,\qquad J_0''(\eta)=CD(\eta).$$

The weight is even and has second moment $\pi^2(kT)^2/3$. For $kT\ll d$, a Taylor expansion gives

$$J(T)=J_0+\frac{\pi^2}{6}C(kT)^2D(0)+\cdots .$$

At 5 K the predicted relative rise is $2.0148\times10^{-4}$, and the integration gives $2.0151\times10^{-4}$.

A bound reaches farther. The convex exponent lies above its tangent at the Fermi level, so $D\le e^{-b+\varepsilon/d}$ below the barrier top. At the top the right side is $e^{-b+3b/2}=e^{b/2}>1$, so the inequality continues to hold above it. For this exponential transmission the shifted zero-temperature current is $J_{\rm FN}e^{\eta/d}$. With $p=kT/d<1$ and $r=e^{\eta/kT}$, its thermal average contains

$$\int_0^\infty\frac{r^p}{(1+r)^2}\,dr=\Gamma(1+p)\Gamma(1-p)=\frac{\pi p}{\sin\pi p}.$$

Hence

$$J(T)\le J_{\rm FN}\frac{\pi p}{\sin\pi p}\qquad(p<1).$$

Cutting the band at $-W$ can only lower $J$, so it does not spoil the bound.

Used as an estimate, the right side is 4.7% high at 10 K, 3.6% at 200 K, 4.8% at 300 K and 34% at 400 K. The initial improvement follows from the low-temperature expansion. Because $CD(0)d^2=J_{\rm FN}$, the relative thermal rise of $J$ is $(\pi^2p^2/6)J_{\rm FN}/J_0$. This exceeds the rise $\pi^2p^2/6$ of the bound. As $p\to1$, however, the bound diverges while the current stays finite. The divergence at 462 K marks the failure of the linearized barrier, not a singular current.

## The peak between the two limits

At 10 K the integrand peaks 0.039 eV below the Fermi level, close to $d$, where $we^{-w/d}$ has its maximum. At 500 K the peak is 0.187 eV above the Fermi level, and at 700 K it is at 0.676 eV.

Once the peak lies several $kT$ above the Fermi level, $s\approx e^{-x}$. With $u=\phi-\varepsilon_*$, the condition $L'=0$ gives

$$\frac32B\sqrt u=\frac1{kT},\qquad u=\phi\left(\frac d{kT}\right)^2=\frac{\phi}{p^2}.$$

At 700 K, $p=1.514$ and $u=1.2/1.514^2=0.524$ eV, in agreement with the numerical peak. The formula places the peak above the Fermi level for $p>1$, but very near $p=1$ the approximation for $s$ is not valid.

At the maximum $Bu^{3/2}=2u/(3kT)$, so the exponent is $-\phi/kT+u/(3kT)$. Its second derivative is $-\frac34Bu^{-1/2}=-1/(2kTu)$. Gaussian integration supplies the factor $\sqrt{4\pi kTu}$, and

$$J\approx AT^2e^{-\phi/kT}\sqrt{\frac{4\pi u}{kT}}\;e^{u/(3kT)} .$$

This is 2% high at both 700 and 1000 K. The estimate requires the Gaussian width $\sqrt{2kTu}$ to be small compared with $u$ and with $\phi-u$. At 700 K the width is 0.25 eV, about half of $u=0.52$ eV, and at 1000 K it is 0.21 eV against $u=0.26$ eV. The condition is poorly met at 700 K and not met at 1000 K, so the 2% agreement should not be extrapolated.

## The thermionic limit

Now let the important energies lie near the barrier top, with $\phi\gg kT$. Then $N=kTe^{-\varepsilon/kT}$. The part above the barrier is

$$J_{\rm RD}=CkT\int_\phi^\infty e^{-\varepsilon/kT}d\varepsilon=AT^2e^{-\phi/kT}.$$

Below the top, let $u$ now denote any depth $\phi-\varepsilon$. Dividing the whole current by $J_{\rm RD}$,

$$\frac J{J_{\rm RD}}=1+\frac1{kT}\int_0^\infty e^{u/kT-Bu^{3/2}}\,du.$$

The upper limit has been extended to infinity, which is safe when $b\gg\phi/kT$, because the integrand is then negligible at the Fermi level and below. Expand $e^{u/kT}$ in powers and put $r=Bu^{3/2}$ in each term. With $q=1/(kTB^{2/3})$,

$$\frac J{J_{\rm RD}}=1+\sum_{n=0}^\infty\frac{2}{3\,n!}\,\Gamma\!\left(\frac{2(n+1)}3\right)q^{n+1}.$$

The first coefficient is $\frac23\Gamma(\frac23)=\Gamma(\frac53)=0.903$. Within this model the Richardson law is therefore approached as $q\to0$, with a relative correction proportional to $F^{2/3}/T$. At a real interface the omitted image force lowers the barrier by an energy proportional to $F^{1/2}$. Its relative correction, proportional to $F^{1/2}/T$, is the larger one at weak field. The omitted reflection can outweigh both. The model's correction comes from energies where $G$ is of order 1 and $D=e^{-G}$ is least reliable. Take an abrupt interface without image force, an electrode normal mass of one electron mass, $W=5$ eV, and continuity of $\psi$ and $\psi'/m$. The exact transmission of the triangular barrier then gives $J/J_{\rm RD}=0.38$ at $10^4$ V/m and 300 K, where the model gives 1.008. At the field of the opening example it doubles the current.

At 300 K the excess over Richardson is 0.8% at $10^4$ V/m, 3.7% at $10^5$, 19% at $10^6$ and 155% at $10^7$ V/m. The series and the adaptive integral agree in all six printed decimals. At $10^4$ V/m the first term gives $0.903\times0.00853=0.0077$, which accounts for the excess.

The case of 10 K and $10^4$ V/m tests the logarithms. Here $\log_{10}[J/(\text{A/m}^2)]=-596.588$. The current itself becomes zero in double precision, but its logarithm still agrees with the series.

## Where the method must be changed

The weak-field limit checks the one-way current, but it is not a leakage prediction for a thin film. The current just below the barrier top penetrates a distance of order $B^{-2/3}/(eF)$, which is 22 nm at $10^4$ V/m. The voltage across that distance is only 0.22 mV. The return current is set by the voltage $Fa$ across the whole layer of thickness $a$: between like electrodes, for emission near the barrier top, it is a fraction $e^{-eFa/kT}$ of the forward current. At $10^4$ V/m and 300 K this fraction is 0.99 for 22 nm, 0.68 for 1 µm and 0.02 for 10 µm, so in a thin film the return current cannot be neglected.

If a layer of thickness $a$ ends before the exit point, the barrier is trapezoidal. With $h=\phi-\varepsilon>eFa$, its exponent is

$$G=B\left[h^{3/2}-(h-eFa)^{3/2}\right],$$

$$\frac{d^2G}{dh^2}=\frac{3B}{4}\left[h^{-1/2}-(h-eFa)^{-1/2}\right]<0 .$$

The exponent is no longer convex there, so the proof of a single maximum and the truncation bound both fail. The stable supply function remains valid, but the energy range must be searched for several maxima and the tails bounded anew. The same check is needed when the tunnelling path crosses more than one layer of a gate stack.

The numerical output below gives the full temperature and field scans.

## Computed values

```
barrier height: 1.20 eV; band depth: 5.00 eV
tunnelling mass / electron mass: 0.20
transverse mass / electron mass: 1.00
field of temperature scan: 2.00e+08 V/m
Richardson constant A: 1.20173e+06 A/(m^2 K^2)
barrier exponent b at Fermi level: 20.0786
decay energy d: 0.039843 eV
temperature where kT = d: 462.36 K
exit distance at Fermi level: 6.000 nm
zero-temperature current J0: 4.673283e+02 A/m^2
elementary Fowler-Nordheim J_FN: 4.894791e+02 A/m^2
J0/J_FN: 0.954746; 1-1/b: 0.950196
J(1 K)/J0 - 1: 8.059e-06
J(5 K)/J0 - 1: 2.01508e-04; predicted: 2.01481e-04
Temperature scan; bound = J_FN*pi*p/sin(pi*p), p = kT/d
T(K)  p      peak(eV)  J(A/m^2)    J/J0       log10(J/J_RD) bound/J
   10 0.0216  -0.03921 4.67705e+02 1.0008e+00   599.3635   1.0474
  100 0.2163  -0.03868 5.07079e+02 1.0851e+00    53.1026   1.0438
  200 0.4326  -0.03119 6.56642e+02 1.4051e+00    22.3741   1.0362
  300 0.6488  -0.01095 1.06608e+03 2.2812e+00    12.1529   1.0485
  400 0.8651   0.03282 2.41428e+03 5.1661e+00     7.2182   1.3402
  500 1.0814   0.18704 8.61925e+03 1.8444e+01     4.5532     none
  700 1.5140   0.67647 2.49544e+05 5.3398e+02     2.2668     none
 1000 2.1628   0.94347 1.74137e+07 3.7262e+04     1.2088     none
Thermal-field peak: u = distance below barrier top
T=700 K: u numeric 0.523534 eV, formula 0.523541 eV, J_saddle/J 1.01982
T=1000 K: u numeric 0.256531 eV, formula 0.256535 eV, J_saddle/J 1.02009
Richardson current at 300 K: 7.497863e-10 A/m^2
Field scan at 300 K; length = B^(-2/3)/(eF)
F(V/m)    q         J(A/m^2)     J/J_RD    series    length(nm)
1.0e+04 0.008528 7.555912e-10 1.007742 1.007742 22.046
1.0e+05 0.039583 7.772940e-10 1.036687 1.036687 10.233
1.0e+06 0.183729 8.909198e-10 1.188232 1.188232 4.750
1.0e+07 0.852794 1.913622e-09 2.552223 2.552223 2.205
first correction / q at 100 V/m: 0.902981
Gamma(5/3): 0.902745
10 K, 1e4 V/m: log10(J/(A/m^2)) = -596.58762
same current as a double: 0.0 A/m^2
naive supply at x=40: 0.0; at x=-800: inf
stable log supply at x=40: -40.000000
stable supply at x=-800: 800.000
omitted/retained for drop 3: 0.052171; bound: 0.052396
relative truncation bound for drop 45: 2.863e-20
evaluations at 2.0e+08 V/m, 300 K: 400
evaluations at 1.0e4 V/m, 300 K: 690
largest ln J error against reference: 2.27e-13
```
